# Intrinsic carrier concentration and the factor of one half in gap errors: test program

```python
"""
Result under test: for an undoped, nondegenerate semiconductor
    n_i = sqrt(Nc*Nv) * exp(-Eg/(2 kT)),  Nb = 2 (m_b kT / (2 pi hbar^2))^(3/2),
so a gap error delta multiplies n_i by exp(-delta/(2 kT)).
Symbols: Ec, Ev band edges; Eg = Ec - Ev gap; mu chemical potential (all eV);
mc, mv density-of-states masses in electron masses; n, p electron and hole
densities (cm^-3); delta = calculated gap minus true gap.
The reference side integrates Fermi functions and solves neutrality for mu.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

T = 300.0
kT = const.k * T / const.e
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)
X = 4.5 * (NODES + 1.0)          # x in [0, 9], band energy = kT x^2
W = 4.5 * WEIGHTS


def dos(energy, mass, alpha=0.0):
    """States per eV and cm^3, spin included; alpha (1/eV) is nonparabolicity."""
    scale = (2 * mass * const.m_e * const.e / const.hbar**2) ** 1.5
    shape = np.sqrt(energy * (1 + alpha * energy)) * (1 + 2 * alpha * energy)
    return 1e-6 * scale * shape / (2 * np.pi**2)


def carriers(distance, mass, alpha=0.0):
    """Fermi integral; distance is from mu to the edge, positive in the gap."""
    energy = kT * X**2
    occupation = 1.0 / (np.exp((distance + energy) / kT) + 1.0)
    return np.sum(W * 2 * kT * X * dos(energy, mass, alpha) * occupation)


def solve_neutrality(Ec, Ev, mc, mv, donors=0.0, alpha=0.0):
    """Return mu, n, p from n = p + donors with full Fermi statistics."""
    def imbalance(mu):
        n = carriers(Ec - mu, mc, alpha)
        p = carriers(mu - Ev, mv)
        return np.log(n) - np.log(p + donors)
    mu = brentq(imbalance, Ev - 0.3, Ec + 0.3, xtol=1e-14, rtol=1e-14)
    return mu, carriers(Ec - mu, mc, alpha), carriers(mu - Ev, mv)


def effective_density(mass):
    return 2e-6 * (mass * const.m_e * const.k * T
                   / (2 * np.pi * const.hbar**2)) ** 1.5


def intrinsic_formula(Eg, mc, mv):
    return (np.sqrt(effective_density(mc) * effective_density(mv))
            * np.exp(-Eg / (2 * kT)))


def close(a, b, rel):
    return abs(a / b - 1) < rel


# Density of states: count plane-wave states of a periodic box in three valleys.
box = 200e-9
axis_masses = (0.15, 0.25, 0.80)
E_low, E_high = 0.04, 0.10
grid = np.arange(-52, 53)
k_unit = 2 * np.pi / box
counted = 0
for turn in range(3):
    m1, m2, m3 = np.roll(axis_masses, turn)
    kx = k_unit * (grid + 0.30)[:, None, None]
    ky = k_unit * (grid + 0.10)[None, :, None]
    kz = k_unit * (grid + 0.45)[None, None, :]
    E = (const.hbar**2 / (2 * const.m_e * const.e)
         * (kx**2 / m1 + ky**2 / m2 + kz**2 / m3))
    counted += 2 * np.count_nonzero((E > E_low) & (E <= E_high))
dos_mass = 3 ** (2 / 3) * np.prod(axis_masses) ** (1 / 3)
predicted = quad(lambda e: dos(e, dos_mass), E_low, E_high)[0] * box**3 * 1e6
assert close(counted, predicted, 0.01)   # finite box: surface fluctuations

# Reference model and its intrinsic density.
Eg, mc, mv = 1.00, 0.50, 0.80
Nc, Nv = effective_density(mc), effective_density(mv)
mu, n, p = solve_neutrality(Eg, 0.0, mc, mv)
ni = intrinsic_formula(Eg, mc, mv)
mu_formula = Eg / 2 + kT / 2 * np.log(Nv / Nc)
assert close(n, ni, 1e-7) and close(p, ni, 1e-7)
assert abs(mu - mu_formula) < 1e-8

# The product n*p must not depend on mu while mu is many kT from both edges.
for trial_mu in (0.40, 0.50, 0.60):
    product = carriers(Eg - trial_mu, mc) * carriers(trial_mu, mv)
    assert close(product, Nc * Nv * np.exp(-Eg / kT), 1e-6)

# Gap errors, placed on either band edge.
error_rows = []
for delta in (-0.40, -0.10, 0.10):
    n_c = solve_neutrality(Eg + delta, 0.0, mc, mv)[1]
    n_v = solve_neutrality(Eg, -delta, mc, mv)[1]
    half_factor = np.exp(-delta / (2 * kT))
    assert close(n_c / n, half_factor, 1e-5)
    assert close(n_v / n, half_factor, 1e-5)
    error_rows.append((delta, n_c, n_c / n, half_factor))

# Mechanism: full factor at fixed mu, half after mu has moved by half the error.
small = -0.10
n_fixed = carriers(Eg + small - mu, mc)
mu_new, n_new, p_new = solve_neutrality(Eg + small, 0.0, mc, mv)
assert close(n_fixed / n, np.exp(-small / kT), 1e-5)
assert abs((mu_new - mu) - small / 2) < 1e-7

# With alpha and mc held fixed as the gap changes, the half survives a
# nonparabolic band although n_i itself changes.
large = -0.40
alpha = 1.0
n_kane = solve_neutrality(Eg, 0.0, mc, mv, alpha=alpha)[1]
n_kane_err = solve_neutrality(Eg + large, 0.0, mc, mv, alpha=alpha)[1]
assert abs(n_kane / n - 1) > 0.01
assert close(n_kane_err / n_kane, np.exp(-large / (2 * kT)), 1e-5)

# Minority holes at fixed ionized donors carry the full factor.
donors = 1e16
p_doped = solve_neutrality(Eg, 0.0, mc, mv, donors)[2]
p_doped_err = solve_neutrality(Eg + large, 0.0, mc, mv, donors)[2]
full_factor = np.exp(-large / kT)
assert close(p_doped, ni**2 / donors, 2e-3)   # weak degeneracy of electrons
assert close(p_doped_err / p_doped, full_factor, 1e-3)   # finite n_i/donors

# A conduction mass reduced in proportion to the gap adds a power-law factor.
mc_err = mc * (Eg + large) / Eg
n_mass = solve_neutrality(Eg + large, 0.0, mc_err, mv)[1]
mass_factor = (mc_err / mc) ** 0.75
assert close(n_mass / n, mass_factor * np.exp(-large / (2 * kT)), 1e-5)

# First Fermi-statistics correction, at a gap where it can be resolved.
Eg_mid = 0.30
n_mid = solve_neutrality(Eg_mid, 0.0, mc, mv)[1]
ni_mid = intrinsic_formula(Eg_mid, mc, mv)
correction = (ni_mid / Nc + ni_mid / Nv) / 2**2.5
deviation = 1 - n_mid / ni_mid
assert close(deviation, correction, 0.02)   # next order is below one percent

# Narrow gap with a light electron: sensitivity falls below one half.
Eg_nar, mc_nar, h = 0.05, 0.05, 1e-4
mu_nar, n_nar, p_nar = solve_neutrality(Eg_nar, 0.0, mc_nar, mv)
n_plus = solve_neutrality(Eg_nar + h, 0.0, mc_nar, mv)[1]
n_minus = solve_neutrality(Eg_nar - h, 0.0, mc_nar, mv)[1]
sensitivity = -kT * np.log(n_plus / n_minus) / (2 * h)
d_c, d_v = Eg_nar - mu_nar, mu_nar
s_c = kT * np.log(carriers(d_c - h, mc_nar) / carriers(d_c + h, mc_nar)) / (2 * h)
s_v = kT * np.log(carriers(d_v - h, mv) / carriers(d_v + h, mv)) / (2 * h)
sensitivity_formula = 1 / (1 / s_c + 1 / s_v)
assert abs(sensitivity - sensitivity_formula) < 1e-5
assert 0 < s_c < 1 and 0 < s_v < 1 and sensitivity < 0.49

# Gap accuracy needed for a given accuracy of n_i, checked by full solution.
tolerances = []
for factor in (2, 10):
    allowed = 2 * kT * np.log(factor)
    shifted = solve_neutrality(Eg - allowed, 0.0, mc, mv)[1]
    assert close(shifted / n, factor, 1e-5)
    tolerances.append((factor, allowed))

print("STATE COUNT, three valleys, axis masses", axis_masses, "m_e")
print(f"box side = {box*1e9:.0f} nm, window = {E_low:.2f} to {E_high:.2f} eV")
print(f"density-of-states mass = {dos_mass:.4f} m_e")
print(f"states counted = {counted}, from formula = {predicted:.0f}")
print("REFERENCE MODEL")
print(f"T = {T:.0f} K, kT = {kT:.6f} eV, Eg = {Eg:.2f} eV")
print(f"mc = {mc:.2f} m_e, mv = {mv:.2f} m_e")
print(f"Nc = {Nc:.4e} cm^-3, Nv = {Nv:.4e} cm^-3")
print(f"sqrt(Nc Nv) = {np.sqrt(Nc*Nv):.4e} cm^-3")
print(f"Eg/(2kT) = {Eg/(2*kT):.4f}, exp(-Eg/2kT) = {np.exp(-Eg/(2*kT)):.4e}")
print(f"n_i formula = {ni:.4e} cm^-3, full solution = {n:.4e} cm^-3")
print(f"n_i formula = {ni*1e6:.4e} m^-3")
print(f"mu above Ev: formula = {mu_formula:.5f} eV, full = {mu:.5f} eV")
print(f"mu minus midgap = {mu-Eg/2:.5f} eV")
print("GAP ERRORS (full solution; last number is exp(-delta/2kT))")
for delta, density, ratio, half_factor in error_rows:
    print(f"delta = {delta:+.2f} eV: n_i = {density:.4e} cm^-3, "
          f"ratio = {ratio:.5g}, formula = {half_factor:.5g}")
print(f"MECHANISM, Ec moved by {small:+.2f} eV")
print(f"fixed mu: n ratio = {n_fixed/n:.3f}, p ratio = {carriers(mu, mv)/p:.3f}")
print(f"mu shift restoring neutrality = {mu_new-mu:+.5f} eV")
print(f"neutral: n ratio = {n_new/n:.4f}, p ratio = {p_new/p:.4f}")
print(f"NONPARABOLIC conduction band, alpha = {alpha:.1f} eV^-1")
print(f"n_i = {n_kane:.4e} cm^-3, n_i / parabolic n_i = {n_kane/n:.4f}")
print(f"ratio for delta = {large:+.2f} eV: {n_kane_err/n_kane:.5g}")
print(f"DOPED, ionized donors = {donors:.1e} cm^-3, delta = {large:+.2f} eV")
print(f"holes: true gap {p_doped:.4e}, wrong gap {p_doped_err:.4e} cm^-3")
print(f"hole ratio = {p_doped_err/p_doped:.4e}, exp(-delta/kT) = {full_factor:.4e}")
print(f"MASS ALSO WRONG, mc = {mc_err:.2f} m_e, delta = {large:+.2f} eV")
print(f"mass factor = {mass_factor:.4f}, total n_i ratio = {n_mass/n:.5g}")
print(f"FERMI CORRECTION at Eg = {Eg_mid:.2f} eV, same masses")
print(f"1 - n/n_i: full = {deviation:.4e}, first order = {correction:.4e}")
print(f"NARROW GAP, Eg = {Eg_nar:.2f} eV, mc = {mc_nar:.2f}, mv = {mv:.2f} m_e")
print(f"mu - Ec = {mu_nar-Eg_nar:+.5f} eV, n = {n_nar:.4e} cm^-3")
print(f"s_c = {s_c:.4f}, s_v = {s_v:.4f}")
print(f"-kT dln(n)/dEg: full = {sensitivity:.4f}, "
      f"formula = {sensitivity_formula:.4f}")
print("GAP ACCURACY NEEDED")
for factor, allowed in tolerances:
    print(f"n_i within a factor {factor}: |delta| <= {allowed:.4f} eV")
print("no test failed")
```

Output:

```
STATE COUNT, three valleys, axis masses (0.15, 0.25, 0.8) m_e
box side = 200 nm, window = 0.04 to 0.10 eV
density-of-states mass = 0.6463 m_e
states counted = 445986, from formula = 445962
REFERENCE MODEL
T = 300 K, kT = 0.025852 eV, Eg = 1.00 eV
mc = 0.50 m_e, mv = 0.80 m_e
Nc = 8.8721e+18 cm^-3, Nv = 1.7956e+19 cm^-3
sqrt(Nc Nv) = 1.2622e+19 cm^-3
Eg/(2kT) = 19.3409, exp(-Eg/2kT) = 3.9845e-09
n_i formula = 5.0291e+10 cm^-3, full solution = 5.0291e+10 cm^-3
n_i formula = 5.0291e+16 m^-3
mu above Ev: formula = 0.50911 eV, full = 0.50911 eV
mu minus midgap = 0.00911 eV
GAP ERRORS (full solution; last number is exp(-delta/2kT))
delta = -0.40 eV: n_i = 1.1517e+14 cm^-3, ratio = 2290.1, formula = 2290.1
delta = -0.10 eV: n_i = 3.4790e+11 cm^-3, ratio = 6.9177, formula = 6.9177
delta = +0.10 eV: n_i = 7.2698e+09 cm^-3, ratio = 0.14456, formula = 0.14456
MECHANISM, Ec moved by -0.10 eV
fixed mu: n ratio = 47.855, p ratio = 1.000
mu shift restoring neutrality = -0.05000 eV
neutral: n ratio = 6.9177, p ratio = 6.9177
NONPARABOLIC conduction band, alpha = 1.0 eV^-1
n_i = 5.2724e+10 cm^-3, n_i / parabolic n_i = 1.0484
ratio for delta = -0.40 eV: 2290.1
DOPED, ionized donors = 1.0e+16 cm^-3, delta = -0.40 eV
holes: true gap 2.5281e+05, wrong gap 1.3257e+12 cm^-3
hole ratio = 5.2438e+06, exp(-delta/kT) = 5.2445e+06
MASS ALSO WRONG, mc = 0.30 m_e, delta = -0.40 eV
mass factor = 0.6817, total n_i ratio = 1561.2
FERMI CORRECTION at Eg = 0.30 eV, same masses
1 - n/n_i: full = 1.1330e-03, first order = 1.1350e-03
NARROW GAP, Eg = 0.05 eV, mc = 0.05, mv = 0.80 m_e
mu - Ec = +0.03796 eV, n = 5.9079e+17 cm^-3
s_c = 0.5867, s_v = 0.9885
-kT dln(n)/dEg: full = 0.3682, formula = 0.3682
GAP ACCURACY NEEDED
n_i within a factor 2: |delta| <= 0.0358 eV
n_i within a factor 10: |delta| <= 0.1191 eV
no test failed
```
